# Gilbert damping and its dissipated power, derived in two ways

## First derivation: a spin Lagrangian with friction

### A magnet in a constant field

Take a uniformly magnetized body in a constant magnetic field $B_0$ along $z$. Its magnetization has fixed magnitude $M_s$ and points along the unit vector $\mathbf m$, which makes an angle $\theta$ with the field and has azimuth $\phi$. The energy per unit volume is $u=-M_sB_0\cos\theta$.

The magnetization comes from electrons, whose spin angular momentum points opposite to their magnetic moment. With $\gamma>0$ the magnitude of the gyromagnetic ratio, the angular momentum per unit volume is

$$\mathbf s=-\frac{M_s}{\gamma}\,\mathbf m .$$

The field exerts the torque density $M_s\mathbf m\times\mathbf B$, and torque is the rate of change of angular momentum. Without friction, therefore, $\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B$. With $\mathbf B=B_0\hat{\mathbf z}$ this reads $\dot m_x=-\gamma B_0m_y$, $\dot m_y=\gamma B_0m_x$, $\dot m_z=0$. The tip of $\mathbf m$ circles the field at the rate $\dot\phi=\gamma B_0$, and $\theta$ stays constant.

Now let the motion be resisted. The tip moves with velocity $\sin\theta\,\dot\phi$ on a circle of radius $\sin\theta$. If the resistance is proportional to the velocity, with coefficient $\eta$, its torque about $z$ is velocity times radius times $-\eta$, that is $-\eta\sin^2\theta\,\dot\phi$. The field has no torque about its own axis, so friction alone changes $s_z=-(M_s/\gamma)\cos\theta$:

$$\frac{M_s}{\gamma}\sin\theta\,\dot\theta=-\eta\sin^2\theta\,\dot\phi .$$

Hence $\dot\theta$ is negative. Friction against the circling motion does not slow the circling; it tilts the magnet towards the field. The energy changes at the rate

$$\dot u=M_sB_0\sin\theta\,\dot\theta=-\gamma B_0\,\eta\sin^2\theta\,\dot\phi=-\eta\sin^2\theta\,\dot\phi^2 ,$$

where the last step uses $\gamma B_0=\dot\phi$. The loss equals friction torque times angular velocity, as for any brake. It is $\eta$ times the squared velocity of the tip.

If $\eta$ is written as $\alpha M_s/\gamma$ with a pure number $\alpha$, the tilting rate becomes $\dot\theta=-\alpha\sin\theta\,\dot\phi$, so $\alpha$ compares the inward motion with the circling motion. The power density is $(\alpha M_s/\gamma)$ times the squared velocity of $\mathbf m$. This calculation is good to leading order in $\alpha$, because the friction acting on $\dot\theta$ itself was left out. The general derivation removes that restriction and allows any energy.

### Energy, effective field and geometry

Let $u(\mathbf m,t)$ be the energy density of a uniformly magnetized body. It may contain anisotropy, shape effects and an applied field. The effective field, in tesla, is defined by

$$\mathbf B=-\frac{1}{M_s}\frac{\partial u}{\partial\mathbf m}.$$

Since $|\mathbf m|=1$, the derivative along $\mathbf m$ has no physical meaning, and it depends on how $u$ is continued off the unit sphere. This does no harm, because $\mathbf B$ enters the motion only through $\mathbf m\times\mathbf B$, from which the part along $\mathbf m$ drops out.

In polar angles

$$\mathbf m=(\sin\theta\cos\phi,\ \sin\theta\sin\phi,\ \cos\theta).$$

The derivative with respect to $\theta$ is the unit vector $\mathbf e_\theta=(\cos\theta\cos\phi,\cos\theta\sin\phi,-\sin\theta)$. The derivative with respect to $\phi$ is $\sin\theta\,\mathbf e_\phi$ with $\mathbf e_\phi=(-\sin\phi,\cos\phi,0)$. The chain rule gives

$$\dot{\mathbf m}=\dot\theta\,\mathbf e_\theta+\sin\theta\,\dot\phi\,\mathbf e_\phi,\qquad |\dot{\mathbf m}|^2=\dot\theta^2+\sin^2\theta\,\dot\phi^2 .$$

The three unit vectors are right-handed: $\mathbf m\times\mathbf e_\theta=\mathbf e_\phi$ and $\mathbf m\times\mathbf e_\phi=-\mathbf e_\theta$. Writing $u_\theta$ and $u_\phi$ for the partial derivatives of $u$, the tangential field components are

$$B_\theta=-\frac{u_\theta}{M_s},\qquad B_\phi=-\frac{u_\phi}{M_s\sin\theta}. \tag{1}$$

The factor $\sin\theta$ appears because a change $d\phi$ moves the tip by $\sin\theta\,d\phi$.

### The Lagrangian

The Lagrangian density is

$$L=\frac{M_s}{\gamma}(1-\cos\theta)\,\dot\phi-u(\theta,\phi,t). \tag{2}$$

Its first term is linear in velocity, unlike the kinetic energy of a particle. The momentum conjugate to $\phi$ is

$$\frac{\partial L}{\partial\dot\phi}=\frac{M_s}{\gamma}(1-\cos\theta)=s_z+\frac{M_s}{\gamma}.$$

It is the $z$ component of the spin angular momentum plus a constant, which is what the momentum conjugate to a rotation about $z$ should be. The constant adds a multiple of $\dot\phi$ to $L$. That is a total time derivative, and it does not affect the equations of motion.

The sign can be traced with the opening example. For $u=-M_sB_0\cos\theta$ and no friction, $L$ does not contain $\dot\theta$, so the equation for $\theta$ is $\partial L/\partial\theta=0$:

$$\frac{M_s}{\gamma}\sin\theta\,\dot\phi-M_sB_0\sin\theta=0,$$

which gives $\dot\phi=+\gamma B_0$, the sense of rotation found from the torque.

The energy belonging to a Lagrangian is velocity times momentum, summed over the coordinates, minus $L$. Here that is $\dot\phi\,\partial L/\partial\dot\phi-L=u$. The first term of $L$ thus stores no energy. It turns the motion sideways, as a magnetic force does for a charge.

### The Rayleigh function

Suppose that the surroundings resist the motion with a generalized force density $-\eta\,\dot{\mathbf m}$, defined so that its work in a small displacement $\delta\mathbf m$ is $-\eta\,\dot{\mathbf m}\cdot\delta\mathbf m$ per unit volume. This is an assumption about the surroundings: the resistance is linear, immediate and the same in all tangential directions. For a displacement of one coordinate $q$, which is $\theta$ or $\phi$, the work is

$$-\eta\,\dot{\mathbf m}\cdot\frac{\partial\mathbf m}{\partial q}\,\delta q .$$

Since $\dot{\mathbf m}=\sum_q(\partial\mathbf m/\partial q)\,\dot q$, we have $\partial\mathbf m/\partial q=\partial\dot{\mathbf m}/\partial\dot q$. The force belonging to $q$ is then

$$-\eta\,\dot{\mathbf m}\cdot\frac{\partial\dot{\mathbf m}}{\partial\dot q}=-\frac{\partial R}{\partial\dot q},\qquad R=\frac{\eta}{2}|\dot{\mathbf m}|^2 .$$

With $\eta=\alpha M_s/\gamma$ and the velocity found above,

$$R=\frac{\alpha M_s}{2\gamma}\left(\dot\theta^2+\sin^2\theta\,\dot\phi^2\right). \tag{3}$$

The half is there so that differentiation returns the force with coefficient $\eta$. The unit of $M_s/\gamma$ is J s/m³, so $R$ is in W/m³ and $\alpha$ has no unit.

### The equations of motion

Lagrange's equations with this force are

$$\frac{d}{dt}\frac{\partial L}{\partial\dot q}-\frac{\partial L}{\partial q}+\frac{\partial R}{\partial\dot q}=0 .$$

For $q=\theta$ the three ingredients are

$$\frac{\partial L}{\partial\dot\theta}=0,\qquad \frac{\partial L}{\partial\theta}=\frac{M_s}{\gamma}\sin\theta\,\dot\phi-u_\theta,\qquad \frac{\partial R}{\partial\dot\theta}=\frac{\alpha M_s}{\gamma}\dot\theta ,$$

and therefore

$$-\frac{M_s}{\gamma}\sin\theta\,\dot\phi+u_\theta+\frac{\alpha M_s}{\gamma}\dot\theta=0. \tag{4}$$

For $q=\phi$ they are

$$\frac{d}{dt}\frac{\partial L}{\partial\dot\phi}=\frac{M_s}{\gamma}\sin\theta\,\dot\theta,\qquad \frac{\partial L}{\partial\phi}=-u_\phi,\qquad \frac{\partial R}{\partial\dot\phi}=\frac{\alpha M_s}{\gamma}\sin^2\theta\,\dot\phi ,$$

and therefore

$$\frac{M_s}{\gamma}\sin\theta\,\dot\theta+u_\phi+\frac{\alpha M_s}{\gamma}\sin^2\theta\,\dot\phi=0. \tag{5}$$

Multiply (4) by $\gamma/M_s$ and (5) by $\gamma/(M_s\sin\theta)$, and replace the derivatives of $u$ by the field components (1):

$$\sin\theta\,\dot\phi=-\gamma B_\theta+\alpha\dot\theta,\qquad \dot\theta=\gamma B_\phi-\alpha\sin\theta\,\dot\phi .$$

The left sides are the two components of $\dot{\mathbf m}$. To recognize the right sides, compute the cross products with the rules for the unit vectors:

$$\mathbf m\times\mathbf B=B_\theta\,\mathbf e_\phi-B_\phi\,\mathbf e_\theta,\qquad \mathbf m\times\dot{\mathbf m}=\dot\theta\,\mathbf e_\phi-\sin\theta\,\dot\phi\,\mathbf e_\theta .$$

Along $\mathbf e_\theta$ the combination $-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}$ is $\gamma B_\phi-\alpha\sin\theta\,\dot\phi$. Along $\mathbf e_\phi$ it is $-\gamma B_\theta+\alpha\dot\theta$. Both agree, so

$$\boxed{\ \dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}\ } \tag{6}$$

This is the Gilbert equation. The angles fail at the poles, where $\phi$ is undefined and the division by $\sin\theta$ is not allowed. Equation (6) does not refer to them. The $z$ axis could have been laid in any other direction, so (6) holds at those points too.

### The dissipated power

Multiply (4) by $\dot\theta$ and (5) by $\dot\phi$, and add. The first terms are $-(M_s/\gamma)\sin\theta\,\dot\phi\,\dot\theta$ and $+(M_s/\gamma)\sin\theta\,\dot\theta\,\dot\phi$. They cancel, as expected of a term that stores no energy. What remains is

$$u_\theta\dot\theta+u_\phi\dot\phi+\frac{\alpha M_s}{\gamma}\left(\dot\theta^2+\sin^2\theta\,\dot\phi^2\right)=0 .$$

By the chain rule the first two terms are $du/dt-\partial u/\partial t$, where $\partial u/\partial t$ is taken at fixed $\mathbf m$. Hence

$$\frac{du}{dt}=\frac{\partial u}{\partial t}-P,\qquad \boxed{\ P=\frac{\alpha M_s}{\gamma}|\dot{\mathbf m}|^2=2R\ } \tag{7}$$

The power density is twice the Rayleigh function. Friction power is force times velocity, $\sum_q\dot q\,\partial R/\partial\dot q$, and for a function quadratic in the velocities this sum is $2R$. Because heat must flow from the moving magnet into its surroundings, $\alpha$ must be positive.

The term $\partial u/\partial t$ is the work done by whatever changes the applied field. If the field is constant, $P$ is the rate at which stored energy is lost. If it varies, the two generally differ. A numerical case shows the balance. Take $M_s=1$ MA/m, an anisotropy energy $K\sin^2\theta$ with $K=250$ kJ/m³, and $\alpha=0.05$. Apply a static field of 0.2 T along $z$ and a field of 0.04 T that points along $+x$ at $t=0$ and rotates in the $xy$ plane at 70 rad/ns in the sense of increasing $\phi$, and start at $\theta=0.9$ rad, $\phi=0$. Integrating the Gilbert equation over 1 ns gives, in units of $K$, a work input of $-0.114$, a heat output of 0.673 and an energy change of $-0.787$. The negative work means that the magnet gave energy to the source of the rotating field during this interval. The heat is therefore smaller than the loss of stored energy. The sign of the work depends on the starting phase: if the rotating field starts along $-x$ instead, the work input is $+2.26$ and the heat output 3.30.

## Second derivation: angular momentum balance

### What is carried over

The unit vector $\mathbf m$ gives the direction of a uniform magnetization of fixed magnitude $M_s$. The spin angular momentum density is $\mathbf s=-(M_s/\gamma)\mathbf m$ with $\gamma>0$, the energy density is $u(\mathbf m,t)$, and the effective field is $\mathbf B=-(1/M_s)\,\partial u/\partial\mathbf m$. A Lagrangian with the Rayleigh function $R=(\alpha M_s/2\gamma)|\dot{\mathbf m}|^2$ gave

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad P=\frac{\alpha M_s}{\gamma}|\dot{\mathbf m}|^2 .$$

The same two results are now obtained without a Lagrangian, a Rayleigh function or angles.

### The torque from the surroundings

The rate of change of angular momentum is the total torque. One part of it is $M_s\mathbf m\times\mathbf B$. The other is the torque exerted by the surroundings: lattice vibrations, conduction electrons and neighbouring layers. Since $|\mathbf m|$ is fixed, $\dot{\mathbf s}$ is perpendicular to $\mathbf m$, and so is this second torque. Any vector perpendicular to $\mathbf m$ can be written as $M_s\mathbf m\times\mathbf B_d$ with a suitable tangential vector $\mathbf B_d$, so nothing is lost by describing the surroundings through a damping field:

$$-\frac{M_s}{\gamma}\dot{\mathbf m}=M_s\,\mathbf m\times(\mathbf B+\mathbf B_d),\qquad\text{or}\qquad \dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf B+\mathbf B_d). \tag{8}$$

Now assume that $\mathbf B_d$ is proportional to the present velocity, and that the surroundings single out no direction other than $\mathbf m$ itself. Both $\mathbf B_d$ and $\dot{\mathbf m}$ lie in the plane perpendicular to $\mathbf m$. A linear relation in a plane that looks the same after every rotation of that plane can only stretch a vector and turn it through a fixed angle. It therefore has two coefficients, one for the part along the velocity and one for the part at right angles to it:

$$\mathbf B_d=-a\,\dot{\mathbf m}+b\,\mathbf m\times\dot{\mathbf m}. \tag{9}$$

Insert (9) into (8). The second term needs the double cross product

$$\mathbf m\times(\mathbf m\times\dot{\mathbf m})=\mathbf m(\mathbf m\cdot\dot{\mathbf m})-\dot{\mathbf m}(\mathbf m\cdot\mathbf m)=-\dot{\mathbf m}, \tag{10}$$

because $\mathbf m\cdot\dot{\mathbf m}=0$ for a vector of fixed length. The result is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\gamma a\,\mathbf m\times\dot{\mathbf m}+\gamma b\,\dot{\mathbf m}.$$

Move the last term to the left and divide by $1-\gamma b$, taken to be positive:

$$\dot{\mathbf m}=-\gamma'\,\mathbf m\times\mathbf B+\gamma'a\,\mathbf m\times\dot{\mathbf m},\qquad \gamma'=\frac{\gamma}{1-\gamma b}. \tag{11}$$

This is the Gilbert equation with $\alpha=\gamma'a$. The coefficient $b$ leaves the form of the equation unchanged. It replaces $\gamma$ by $\gamma'$, which alters the precession rate and, at given $a$, also the value of $\alpha$. If $b=0$, then $\gamma'=\gamma$ and $a=\alpha/\gamma$.

### The power as work against the damping field

By the definition of $\mathbf B$, the energy density changes at the rate

$$\frac{du}{dt}=\frac{\partial u}{\partial t}+\frac{\partial u}{\partial\mathbf m}\cdot\dot{\mathbf m}=\frac{\partial u}{\partial t}-M_s\mathbf B\cdot\dot{\mathbf m}.$$

Equation (8) says that $\dot{\mathbf m}$ is perpendicular to $\mathbf B+\mathbf B_d$, so $\mathbf B\cdot\dot{\mathbf m}=-\mathbf B_d\cdot\dot{\mathbf m}$. In (9) the term with $b$ is perpendicular to $\dot{\mathbf m}$ and does no work. This leaves $\mathbf B\cdot\dot{\mathbf m}=a|\dot{\mathbf m}|^2$, and

$$P=M_s\,a\,|\dot{\mathbf m}|^2=\frac{\alpha M_s}{\gamma'}|\dot{\mathbf m}|^2 . \tag{12}$$

With $b=0$ this is the earlier result. With $b\neq0$ it keeps its form, provided that the $\gamma'$ of the actual equation of motion is used.

### What each derivation assumes

Both derivations take the magnetization to be uniform and of fixed length, and the resistance to be linear in the velocity, immediate and isotropic. Immediate means that the surroundings respond in a time much shorter than that in which $\dot{\mathbf m}$ changes direction. Neither derivation gives the value of $\alpha$ or its microscopic origin.

They differ in what stands at the start. The first assumes a Lagrangian, whose velocity term is chosen so that the momentum conjugate to $\phi$ is the spin component $s_z$ up to a constant. The second assumes the balance of angular momentum directly. For $b=0$ the physical content is the same, but the Lagrangian also supplies equations for any other coordinates that describe the motion.

They also differ in the friction they admit. A force derived from a quadratic $R$ has a symmetric matrix of coefficients, because the second derivatives of $R$ do not depend on the order of differentiation. The term with $b$ is antisymmetric: it turns a velocity through a right angle. It cannot come from $R$. In the first derivation it belongs in the Lagrangian, where it replaces $M_s/\gamma$ by $M_s/\gamma'$.

The factor 2 has a different standing in each. In the second derivation the power is work per time, and no half occurs. In the first, $P=2R$ holds for every $R$ quadratic in the velocities, including one with different friction in different directions. In that anisotropic case $P=2R$ survives, but a single number $\alpha$ no longer describes the damping.

### The power in terms of the field

The velocity stands on both sides of the Gilbert equation. To solve for it, with $b=0$, take the cross product of $\mathbf m$ with the equation and use (10):

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)-\alpha\dot{\mathbf m}.$$

Put this into the damping term and collect $\dot{\mathbf m}$:

$$(1+\alpha^2)\,\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B). \tag{13}$$

The two vectors on the right are perpendicular and, apart from the factor $\alpha$, equally long. Squaring gives $(1+\alpha^2)^2|\dot{\mathbf m}|^2=(1+\alpha^2)\gamma^2|\mathbf m\times\mathbf B|^2$, so

$$P=\frac{\alpha}{1+\alpha^2}\,\gamma M_s|\mathbf m\times\mathbf B|^2 . \tag{14}$$

At a given $\mathbf m$ and $\mathbf B$ the power grows in proportion to $\alpha$ while $\alpha\ll1$. The derivative of $\alpha/(1+\alpha^2)$ is $(1-\alpha^2)/(1+\alpha^2)^2$, so the power is greatest at $\alpha=1$. For $\alpha\gg1$ it falls as $1/\alpha$, because strong friction slows the motion.

### A memory cell after a write pulse

Consider the free layer of a perpendicular magnetic memory cell, a disc 30 nm wide and 1.2 nm thick. Rough values for CoFeB are used: $M_s=1.0$ MA/m, $\alpha=0.01$ and a net anisotropy field $B_k=0.50$ T. The energy is $u=K\sin^2\theta=K(1-m_z^2)$. Its effective field is $(2K/M_s)\,m_z\hat{\mathbf z}$, so $B_k=2K/M_s$ and $K=250$ kJ/m³. A write pulse has just ended and left $\mathbf m$ at 45°.

Here $|\mathbf m\times\mathbf B|=B_k\sin\theta\cos\theta$, which is 0.25 T at the start. The speed is $\gamma\times0.25\ \text{T}/\sqrt{1+\alpha^2}=44.0$ rad/ns, with the free-electron value $\gamma=1.761\times10^{11}$ rad/(s T). In a ferromagnet $\gamma$ can differ from this by a few percent, and the precession rate changes in proportion. The friction coefficient is $\alpha M_s/\gamma=5.68\times10^{-8}$ J s/m³. The power density is

$$P=5.68\times10^{-8}\times(4.40\times10^{10})^2\ \text{W/m}^3=1.10\times10^{14}\ \text{W/m}^3=0.110\ \text{pW/nm}^3 .$$

Times the volume of 848 nm³ this is 93 pW.

For this field, (13) has the components

$$\dot\theta=-\frac{\alpha\gamma B_k}{1+\alpha^2}\sin\theta\cos\theta,\qquad \dot\phi=\frac{\gamma B_k}{1+\alpha^2}\cos\theta .$$

The ratio of $\dot\theta$ to $\sin\theta\,\dot\phi$ is $-\alpha$. The inward motion therefore has the fraction $\alpha^2/(1+\alpha^2)=1.0\times10^{-4}$ of $|\dot{\mathbf m}|^2$, and nearly all the heat comes from friction against the precession, which starts at 9.9 GHz.

Since $d(\ln\tan\theta)=d\theta/(\sin\theta\cos\theta)$, the first equation integrates to

$$\tan\theta=\tan\theta_0\,e^{-t/\tau},\qquad \tau=\frac{1+\alpha^2}{\alpha\gamma B_k}=1.14\ \text{ns}.$$

The angle reaches 10° after $\tau\ln(\tan45^\circ/\tan10^\circ)=1.97$ ns. Dividing the two rates gives $d\phi/d\theta=-1/(\alpha\sin\theta)$. The integral of $1/\sin\theta$ is $\ln\tan(\theta/2)$, so the number of turns is

$$\frac{1}{2\pi\alpha}\ln\frac{\tan22.5^\circ}{\tan5^\circ}=24.7 .$$

The heat released is $KV(\sin^245^\circ-\sin^210^\circ)=0.62$ eV. Integrating $P$ along the numerical trajectory gives the same value. The power varies as $\sin^22\theta$, which is greatest at 45°, so it falls slowly at first: 93 pW at the start, 77 pW after 0.5 ns and 11 pW at 10°.

### How far the model reaches

Real free layers have roughly these values of $M_s$, $\alpha$ and thickness, but $\alpha$ depends on the adjoining layers. At fixed $B_k$ and small $\alpha$, doubling $\alpha$ halves the relaxation time and doubles the initial power.

The model has no thermal agitation. At 300 K the barrier $KV=1.32$ eV is 51 $k_BT$. Near the axis the equilibrium weight is $e^{-\theta^2KV/k_BT}\,\theta\,d\theta$, whose mean $\theta^2$ is $k_BT/KV$. The full average gives a root-mean-square angle of 8.1°, close to the final 10°. Scatter in one transverse direction is smaller by $\sqrt2$, about 0.10 rad. If it has its equilibrium size, it spreads the arrival at 10°, to either side, by about $\tau\times0.10/(\sin10^\circ\cos10^\circ)\approx0.7$ ns, a third of the calculated time. The end of the relaxation is thus a statistical matter in such a small disc.

Uniform magnetization is also an idealization. An exchange energy $A|\nabla\mathbf m|^2$ gives a field $(2A/M_s)\nabla^2\mathbf m$. For a half wave across the diameter $D$ and a rough $A=15$ pJ/m, its strength per unit deviation is $(2A/M_s)(\pi/D)^2=0.33$ T, or 0.66 of $B_k$. The half wave is the estimate for a strip; the lowest mode of a disc with a free rim has wavenumber $3.68/D$, which gives 0.45 T. Exchange resists nonuniform motion but does not rule it out, and the margin depends on the uncertain value of $A$. In a strip of width $D$ with uniform $B_k$, a small half-wave disturbance of the precession at 45° does not grow for $A=15$ pJ/m, grows for 10 pJ/m and becomes of order one for 7 pJ/m. At the rim half of the film is missing, so the demagnetizing field of a wide film, $\mu_0M_s$, is roughly halved there. The missing 0.63 T exceeds $B_k$, but the deficit falls to about a third of this value at a distance of one film thickness from the rim, and to about 0.05 T at the centre. A single net anisotropy field is therefore an average over a narrow, different rim and a more even interior. How far this shifts the relaxation time is not determined here.

Heating by the relaxation itself is negligible for one such event; heat from the write current is not counted here. If all the heat stayed in the disc, its temperature would rise by about 0.03 K, with a rough heat capacity of 3.5 MJ/(m³ K). The numerical output lists the main values with further points of the trajectory.

## Numbers as computed

```
INPUTS (rough CoFeB-like free layer)
gyromagnetic ratio gamma = 1.76086e+11 rad/(s T)
saturation magnetization Ms = 1.00 MA/m
damping constant alpha = 0.010
net anisotropy field Bk = 0.50 T
disc diameter = 30.0 nm
disc thickness = 1.2 nm
temperature = 300 K
start angle = 45.0 deg
end angle = 10.0 deg
exchange stiffness A = 15.0 pJ/m
heat capacity = 3.5 MJ/(m^3 K)
RELAXATION
anisotropy constant K = 250.0 kJ/m^3
disc volume = 848.2 nm^3
prefactor alpha Ms/gamma = 5.6790e-08 J s/m^3
relaxation time tau = 1.1359 ns
time from start to end angle = 1.9713 ns
turns from start to end angle = 24.75
precession frequency at start = 9.907 GHz
speed |dm/dt| at start = 44.019 rad/ns
polar share of |dm/dt|^2 = 9.999e-05
power density at start = 0.1100 pW/nm^3
power density at start, SI = 1.1004e+14 W/m^3
total power at start = 93.34 pW
energy released to end angle = 0.6219 eV
integrated heat to end angle = 0.6219 eV
time (ns), angle (deg), total power (pW)
  0.000  45.00  93.34
  0.500  32.78  77.36
  1.000  22.52  46.74
  1.500  14.95  23.19
  1.971  10.00  10.92
DRIVEN TEST (energies in units of K, over 1 ns)
work in = -0.113972, heat out = 0.673169
change of stored energy = -0.787140
NEGLECTED EFFECTS
energy barrier K V = 1.324 eV
barrier / kT = 51.2
thermal angle, arcsin of rms sine = 8.08 deg
exchange field of half wave = 0.329 T
exchange field / Bk = 0.66
demagnetizing field missing at rim = 0.628 T
temperature rise without cooling = 0.0336 K
largest Lagrange-Gilbert mismatch = 4.4e-16
```
